Dear Marta,

You asked when a matrix of orbital occupations and coherences can belong to a real set of electrons. Take a model point defect in a gate oxide: three localized orbitals with two spins each, so six orthonormal spin orbitals, holding three electrons. The answer is the Coleman theorem, which I derive twice for N electrons in M spin orbitals, with 1 ≤ N ≤ M and M finite.

CONVENTIONS AND STATEMENT

An ensemble is a density operator Γ on the antisymmetric N-electron space, with Γ ≥ 0 and Tr Γ = 1. Its one-particle density matrix is

γ_ij = Tr(Γ a_j† a_i),

where a_i† creates an electron in spin orbital i. With this normalization the trace of γ is N. The eigenvalues n_i of γ are the occupations, and its eigenvectors are the natural spin orbitals. For matrices, A ≥ 0 means that A is Hermitian with no negative eigenvalue, and 1 also denotes the unit matrix.

Let S be the set of all γ that come from such ensembles, and let C be the set of Hermitian γ with 0 ≤ n_i ≤ 1 and Σ n_i = N. The theorem says:

(i) S = C.
(ii) The extreme points of C, those that are not a mixture of two different members, are the projectors of rank N. These are the density matrices of single Slater determinants.

The last identification is direct. A determinant of orthonormal orbitals φ_1 … φ_N has γ = Σ |φ_k⟩⟨φ_k|, and any projector of rank N has this form.

FIRST DERIVATION: OCCUPATIONS LAID ON A LINE

Necessity. For a unit vector φ put a(φ) = Σ φ_i* a_i. Then

⟨φ|γ|φ⟩ = Tr(Γ a(φ)† a(φ)) ≥ 0.

The anticommutation rule a(φ) a(φ)† + a(φ)† a(φ) = 1 gives

1 − ⟨φ|γ|φ⟩ = Tr(Γ a(φ) a(φ)†) ≥ 0.

Choosing φ as an eigenvector of γ yields 0 ≤ n_i ≤ 1. Since Σ a_i† a_i equals N on the N-electron space, Σ n_i = N. Hence S lies in C.

Sufficiency. Take any γ in C and work in its natural spin orbitals. Define c_0 = 0 and c_i = n_1 + … + n_i, so that c_M = N. Give orbital i the interval from c_(i−1), included, to c_i, excluded. Together the intervals tile the line from 0 to N.

Now draw u uniformly from 0 ≤ u < 1 and mark the N points u, u + 1, …, u + N − 1. Each point falls in one interval. No interval catches two points, because its length is at most 1, its right end is excluded and the points are 1 apart. The marks therefore select N different orbitals, which form a Slater determinant.

As u runs from 0 to 1, the marks sweep the whole line from 0 to N once. The probability that orbital i is selected is thus the length of its interval, n_i. Let w_D be the probability of determinant D, and take Γ = Σ w_D |D⟩⟨D|. Each determinant has a diagonal γ in this basis, with entries 1 for selected orbitals and 0 for the others. The mixture therefore has the diagonal entries n_i and no off-diagonal ones: it reproduces γ. Hence C lies in S, and S = C.

The selection can change only where u passes the fractional part of one of c_1 … c_(M−1), so at most M determinants are needed.

Extreme points. The construction writes every γ in C as a mixture of projectors of rank N. An extreme γ must then be one of these projectors. Conversely, suppose such a projector is P = tA + (1 − t)B, with A and B in C and 0 < t < 1. Expanding the square gives

Tr P² = t Tr A² + (1 − t) Tr B² − t(1 − t) Tr (A − B)².

The left side is N. Since n² ≤ n for 0 ≤ n ≤ 1, Tr A² and Tr B² are at most N. So Tr (A − B)² cannot be positive, which forces A = B. Every projector of rank N is extreme.

THE DEFECT WORKED THROUGH

Let the six occupations have the assumed values 0.95, 0.85, 0.60, 0.35, 0.15 and 0.10, which sum to 3. Sliding u from 0 to 1 gives these determinants and weights:

Orbitals 1, 2, 3: 0.40
Orbitals 1, 2, 4: 0.35
Orbitals 1, 2, 5: 0.05
Orbitals 1, 3, 5: 0.10
Orbitals 1, 3, 6: 0.05
Orbitals 2, 3, 6: 0.05

The weights sum to 1. Orbital 2, for example, occurs in the first three determinants and the last, whose weights add up to 0.85, its prescribed occupation.

SECOND DERIVATION: COMPARING ENERGY FLOORS

Here we test a set of matrices with every possible one-electron Hamiltonian. For a Hermitian M × M matrix h, call the minimum of Tr(hγ) over a compact set its floor. Two compact convex sets of Hermitian matrices with the same floor for every h are equal. Indeed, if one contained a point outside the other, the separating hyperplane theorem would supply an h for which that point lies below the other set's floor.

Both sets qualify. C is convex, closed and bounded. S is the image, under a linear map, of the compact convex set of density operators on a finite-dimensional space.

Floor of S. Let h have eigenvalues ε_1 ≤ … ≤ ε_M, and put Ĥ = Σ h_ij a_i† a_j. Our convention gives Tr(hγ) = Tr(ΓĤ). In the eigenbasis of h, Ĥ is the sum of ε_k times the number operator of orbital k. The determinants built from this basis are a complete set of N-electron eigenstates, with energies equal to sums of N different ε_k. The floor is therefore

E_N(h) = ε_1 + … + ε_N.

Floor of C. For γ in C let f_k be its diagonal elements in the eigenbasis of h. Then 0 ≤ f_k ≤ 1, Σ f_k = N and Tr(hγ) = Σ ε_k f_k. Using the sum rule,

Σ ε_k f_k − E_N(h) = Σ_(k>N) (ε_k − ε_N) f_k + Σ_(k≤N) (ε_N − ε_k)(1 − f_k).

Every term on the right is non-negative. The projector onto the N lowest eigenvectors belongs to C and makes the right side vanish. The floor of C is again E_N(h), so S = C. Both directions of the theorem come out at once.

Extreme points. Let D be the convex hull of the projectors of rank N. These projectors form a compact set, so in finite dimension D is compact. It lies in C, so its floor is at least E_N(h), and the projector onto the N lowest eigenvectors attains that value. Hence D = C. An extreme point of a convex hull belongs to the set that generates it, so every extreme point is a projector of rank N.

Conversely, given such a projector P, choose h = −P. The floor is −N. A γ in C that attains it has diagonal elements 1 on an orthonormal basis of the range of P and, by the trace, 0 on a basis of its complement. Because γ ≥ 0, a zero diagonal element makes its whole row vanish. Because 1 − γ ≥ 0, a diagonal element 1 makes the rest of its row vanish. So γ = P. If P were a mixture of two members of C, both would have to sit on the floor and thus equal P. Hence P is extreme.

A TEST FOR A RECONSTRUCTED MATRIX

The second route also shows why a bad matrix fails. Change the first two occupations of the defect to the assumed values 1.05 and 0.75, and keep the other four. The sum is still 3. Choose h = −|φ_1⟩⟨φ_1|, with φ_1 the first natural spin orbital. Three electrons cannot bring Tr(ΓĤ) below -1.00, yet the altered matrix gives -1.05. No three-electron ensemble produces it.

WHAT EACH ROUTE ASSUMES

Both routes assume a fixed integer N, a finite orthonormal set of spin orbitals and freedom to mix any N-electron states, with no condition on the spin or spatial symmetry of Γ. The form of the electron interaction does not enter.

The first route further uses the anticommutation rules and the diagonalization of γ. It needs no compactness or separation theorem, and it delivers an explicit ensemble.

The second uses the determinant spectrum of one-electron Hamiltonians, compactness and the separating hyperplane theorem. It proves that an ensemble exists without giving its weights, and for a matrix outside C it guarantees a Hamiltonian that exposes the failure.

For your data the check is therefore short: confirm that γ is Hermitian, diagonalize it, and see whether the occupations lie between 0 and 1 and sum to N.

Yours,
Paul